Why 99.9 percent of the correlation energy may not be enough

A percentage has no dimension, and an error in an energy has the dimension of energy. If a calculation recovers a fraction f of the correlation energy E_c, the energy it misses must therefore be a pure number that depends on f, multiplied by an energy, and the energy to which f refers is E_c itself. The definition of f supplies the pure number:

L = (1 − f) |E_c|.

Here E_c is negative and the loss L is counted as positive. No value of f below 1 can by itself say whether L is small enough for chemistry, because chemistry sets its tolerance in energy units.

A second argument concerns the comparison of two structures. If they exchange roles, the energy difference changes sign, and so must its error. The difference of the two losses has this property, and the derivation below shows that it is indeed the error of the relative energy. It vanishes when the losses are equal. The first argument shows why 99.9 percent can be too little, the second why it can be enough. Both are needed to judge the figure.

**The belief and its appeal**

The belief is that a local correlation method which recovers 99.9 percent of the correlation energy is accurate enough for any ordinary purpose. Such a method expresses the correlation in localized orbitals and discards small contributions to save time. One part in a thousand is a small relative error in most measurements. The correlation energy is also itself a small part of the total energy, so a thousandth of it seems negligible twice over.

Reaction and conformational energies, however, are small differences between large numbers. Let the accuracy wanted for them be 1 kcal/mol; 1 hartree is 627.5 kcal/mol. For |E_c| = 3 hartree and f = 0.999,

L = 0.001 × 3 hartree = 0.003 hartree = 1.9 kcal/mol.

The absolute loss already exceeds the target.

**Growth with size**

Consider first N identical molecules so far apart that they do not interact. A size-consistent method, such as the second-order perturbation theory MP2 used below, gives N times the correlation energy of one molecule. At fixed f the loss is then also N times as large. For a long regular chain, each further unit inserted in the middle meets nearly the same surroundings, so for n carbon atoms

E_c(n) ≈ A + B n,

where A collects the effects of the ends. At fixed f the loss is (1 − f)|A + B n|, which grows linearly.

Extended alkane chains show this in numbers. The level is MP2 in the 6-31G basis, with the carbon core electrons left uncorrelated. Butane, hexane and octane have E_c = −0.37007, −0.55262 and −0.73523 hartree. The two steps, each of two CH₂ groups, are −0.18255 and −0.18261 hartree, so B = −0.0913 hartree per carbon. Starting from octane, |E_c| reaches 3 hartree at

n = 8 + (3 − 0.7352)/0.0913 ≈ 33 carbon atoms.

In this small basis, 3 hartree thus belongs to a molecule of moderate size. The slope depends on the basis: with polarization functions added, each carbon contributes more correlation energy, and 3 hartree is reached in a shorter chain.

**What survives in a relative energy**

Let X denote the extended and F the folded structure, and let a prime mark a truncated calculation. Since E′ = f E and E is negative,

E′ − E = (f − 1) E = (1 − f)|E| = L.

The error of the folding energy, folded minus extended, is

(E′_F − E′_X) − (E_F − E_X) = L_F − L_X = (1 − f_F)|E_F| − (1 − f_X)|E_X|.

Adding and subtracting (1 − f_X)|E_F| separates two effects:

L_F − L_X = (1 − f_X)(|E_F| − |E_X|) + (f_X − f_F)|E_F|.

The first term is harmless. If both structures recover the same 99.9 percent, it is the whole error, and it amounts to 0.1 percent of the correlation difference. In that case the belief is right even for a very large molecule, provided that the difference itself is moderate.

The second term multiplies the change of the recovered fraction by the whole correlation energy. Dividing by the correlation difference shows the leverage:

(L_F − L_X)/(|E_F| − |E_X|) = (1 − f_X) + (f_X − f_F) |E_F|/(|E_F| − |E_X|).

If the difference is one percent of the total, the last ratio is about 100, and a change of f in the fifth decimal place becomes visible. The question is therefore whether one numerical setting recovers the same fraction in both structures.

**How the correlation energy divides into pairs**

In a closed-shell molecule let i, j be occupied and a, b empty spatial orbitals, all real. Write K_ij^ab = (ia|jb) for the repulsion integral between the charge distributions ia and jb, and T_ij^ab for the first-order amplitude with which electrons in i and j are excited to a and b.

For two electrons of opposite spin, each excitation appears once and contributes K_ij^ab T_ij^ab. For equal spins, integral and amplitude are both antisymmetrized. An unrestricted sum over i, j, a, b then counts each excitation four times, so a factor 1/4 is needed. The two equal-spin cases together give

2 × (1/4) Σ (K_ij^ab − K_ij^ba)(T_ij^ab − T_ij^ba) = Σ K_ij^ab (T_ij^ab − T_ij^ba).

The last step holds because the four products are equal in pairs after a and b are renamed. Adding the opposite-spin part gives

E_c = Σ_ij e_ij,  e_ij = Σ_ab K_ij^ab (2 T_ij^ab − T_ij^ba).

If the occupied orbitals are mixed by an orthogonal matrix, K and T transform alike and the total sum is unchanged. The orbitals may therefore be localized, one to each bond, and e_ij becomes the correlation energy of a pair of bonds. The Boys criterion is used here. The individual e_ij and the truncation losses depend on this choice, and no other scheme was tried. As a test, the localized pair energies of butane were added and compared with conventional MP2: −0.37007 against −0.37013 hartree. The pair calculation approximates the integrals by density fitting and the conventional one does not, which accounts for the difference. The losses below compare truncated and full energies with the same fitted integrals.

**Why the fraction is not uniform**

For each pair one can choose empty orbitals adapted to it, the pair natural orbitals. With T the matrix of amplitudes of one pair and Tᵀ its transpose, form

T̃ = (4T − 2Tᵀ)/(1 + δ_ij),  D = T̃ᵀT + T̃Tᵀ.

The eigenvectors of D are the pair natural orbitals, and the eigenvalues are their occupations. Orbitals with occupation below a threshold n_c are discarded.

A simplified pair shows what this does. Let i ≠ j and let T be diagonal with elements t. Then T̃ has elements 4t − 2t = 2t, and the occupation is

n = 2t·t + 2t·t = 4t².

The contribution to e_ij is K(2t − t) = K t. If couplings to other amplitudes are neglected, the first-order equation reads K + Δ t = 0, where Δ > 0 is the excitation energy in the orbital picture. Hence

K t = −Δ t² = −Δ n/4.

In this model each discarded orbital takes less than Δ n_c/4 from |e_ij|, whether the pair is strong or weak. For a strong pair such pieces are a tiny part of a large e_ij. For a weak pair, whose occupations are all small, they are a larger part, and if every occupation lies below n_c the pair is lost completely. A fixed threshold thus tends to recover weak pairs less completely than strong ones.

Folding brings distant parts of a chain together. Their pair energies grow from almost nothing to something small, and the energy of such weak pairs is recovered less completely than that of the strong pairs, which make up most of the total. This is the reason to expect f_F < f_X. Real amplitude matrices are not diagonal, so the expectation has to be checked.

**Both losses have the same sign**

Collect the amplitudes of all double excitations in a vector x and their couplings to the Hartree–Fock state in a vector v. Let A be the matrix of the zeroth-order Hamiltonian minus the zeroth-order energy. Single excitations do not couple to the Hartree–Fock state, by Brillouin's theorem. First-order perturbation theory then gives A x₀ = −v, and the second-order energy is E_c = v·x₀. Consider the Hylleraas functional

J[x] = 2 v·x + x·A x.

Insert x = x₀ + d and use the symmetry of A:

J = 2v·x₀ + 2v·d + x₀·A x₀ + 2d·A x₀ + d·A d.

Because A x₀ = −v, the third term is −v·x₀ and the fourth is −2v·d. What remains is

J[x₀ + d] = E_c + d·A d.

When every empty orbital lies above every occupied one, A is positive, so the last term cannot be negative. A truncated calculation that minimizes J within its smaller space therefore lies at or above the full MP2 energy, and L = d·A d ≥ 0.

Both structures lose in the same direction, which favours cancellation. Nothing in the derivation makes the two losses equal. The bound also refers to the full MP2 energy in the same basis. It says nothing about the true energy, which MP2 can miss in either direction.

**A folded and an extended octane**

The comparison uses octane, C₈H₁₈, with ideal tetrahedral angles, C–C bonds of 1.54 Å and C–H bonds of 1.09 Å. In the extended chain the end carbons are 8.85 Å apart; in the hairpin they are 3.88 Å apart. The threshold was set to n_c = 3.6 × 10⁻⁷, so that the extended chain recovers 99.900 percent after its amplitudes have been solved again in the reduced space. The same threshold was then used for the hairpin. On average 10.4 orbitals per pair are kept in the extended chain and 12.0 in the hairpin, out of 75.

The full correlation energies are −0.73523 hartree (extended) and −0.74252 hartree (folded), so correlation favours the hairpin by 7.29 millihartree. The losses are

L_X = 0.7357 millihartree,
L_F = 0.7854 millihartree,
L_F − L_X = 0.0497 millihartree = 0.03 kcal/mol.

The losses change in steps as n_c passes an occupation, and these digits belong to the unrounded threshold; at exactly 3.62 × 10⁻⁷, L_X is 0.7335 and the excess 0.052 millihartree. The hairpin loses more, as expected, although more orbitals are kept for it. Yet 93 percent of the loss cancels. For this molecule and threshold the remaining error is far below 1 kcal/mol, and it would be wrong to call the cancellation poor in absolute terms.

Measured against the quantity of interest, the picture is less favourable. The fractions lost are 0.7357/735.23 = 0.10006 percent and 0.7854/742.52 = 0.10577 percent. They differ by 0.0057 percent, and the two terms of the error are

0.0010006 × 7.29 = 0.007 millihartree,
0.000057 × 742.5 = 0.042 millihartree.

Most of the error comes from the second term. The truncation misses 0.68 percent of the correlation difference, about seven times the 0.1 percent that the headline figure suggests. The leverage factor |E_F|/(|E_F| − |E_X|) is here 742.5/7.29 ≈ 102.

The origin of the excess can be examined pair by pair if the full amplitudes are simply cut at the threshold and not solved again. The loss so defined is linear in the discarded amplitudes and is not the Hylleraas loss d·A d; for the extended chain it is about 0.60 millihartree, against 0.736 in the solved calculation. The excess loss is nevertheless again 0.050 millihartree. Of this, 0.036 millihartree, or 72 percent, comes from pairs of bonds more than two carbon positions apart along the chain. In the hairpin, 98.4 percent of the correlation energy of these pairs is recovered, against 99.89 percent of the total in the solved calculation. In the extended chain the same pairs are recovered even less completely, to 96.9 percent, but they hold only 5.5 millihartree there, against 13.1 in the hairpin. The 7.6 millihartree gained on folding bring 0.036 millihartree of additional loss, or about 0.5 percent, several times the average of 0.1 percent. At this threshold the numbers agree with the argument about weak pairs. The share of the distant pairs is not constant, however: with the same cutting it is about a third at n_c = 5.2 × 10⁻⁷, slightly negative at 10⁻⁶ and about two thirds at 3 × 10⁻⁶, although the hairpin loses more in each case. The argument therefore describes a tendency and does not explain the excess at every threshold. The division does not tell contacts between the two strands from pairs brought together within the turn, and it leaves 28 percent of the excess to nearer pairs.

**The dependence on the threshold**

With the same simple cutting of amplitudes, the threshold can be varied. When the extended chain recovers 99, 99.9 and 99.99 percent, the losses in millihartree are:

99 percent: extended 7.35, folded 8.99, excess 1.64
99.9 percent: extended 0.7349, folded 0.8614, excess 0.127
99.99 percent: extended 0.0735, folded 0.0964, excess 0.023

The excess is 22, 17 and 31 percent of the extended chain's loss. At 99 percent it amounts to 1.0 kcal/mol, even for octane. Over these three points tightening the threshold reduces the excess, but the proportion that cancels first rises and then falls.

One feature calls for caution. The middle line belongs to n_c = 5.2 × 10⁻⁷ and has an excess of 0.127 millihartree, whereas at 3.6 × 10⁻⁷ the same procedure gives 0.050. A change of the threshold by a factor of 1.4 alters the excess by a factor of 2.5. Solving the amplitudes again at 5.2 × 10⁻⁷ shows the same jump: the extended chain then recovers 99.877 percent, and the excess is 0.132 millihartree, 15 percent of its loss. The cause was not examined. The 93 percent cancellation found above therefore belongs to one threshold and is not a property of octane.

**From octane to 3 hartree**

A fixed threshold does not mean a fixed fraction when the chain grows, either. At n_c = 3.6 × 10⁻⁷ extended butane, hexane and octane recover 99.936, 99.913 and 99.900 percent. Their losses are 0.235, 0.479 and 0.736 millihartree. The last two CH₂ groups add 0.256 millihartree of loss to 182.6 millihartree of correlation energy, which is 0.14 percent and not 0.10 percent. If this increment of 0.128 millihartree per carbon continued, the chain with 3 hartree would lose

0.736 + 24.8 × 0.128 ≈ 3.9 millihartree ≈ 2.5 kcal/mol,

and would recover about 99.87 percent. A percentage established on a small molecule should therefore not be carried over to a larger one without a check.

How much of such a loss survives in a folding energy cannot be read off from octane. For orientation, proportions from about 5 to 35 percent, the range met with cut amplitudes when n_c is scanned from 3.4 × 10⁻⁸ to 10⁻⁵, would turn a loss of 1.9 kcal/mol into an error between 0.1 and 0.7 kcal/mol. This is a scaling of the octane results and not a prediction. A long hairpin has two strands in contact over most of its length, while octane is largely turn, so the proportion may well be different. With no cancellation at all the error would be the full 1.9 kcal/mol.

**What the numbers do not cover**

The geometries are not relaxed. The closest hydrogen atoms on different carbons are 1.89 Å apart in the hairpin and 2.49 Å apart in the extended chain; the 1.78 Å in the output is the distance between two hydrogens on the same carbon. The Hartree–Fock energy of the hairpin lies 20.2 millihartree above that of the extended chain. The calculated energy difference is therefore not a realistic folding energy. The tight contacts also strengthen some of the pairs whose truncation is studied.

The 6-31G basis has no polarization functions, and how far the octane correlation difference and losses move in a larger basis was not examined. It misses much of the dispersion attraction between the strands, and it lets each strand borrow the basis functions of the other, which favours the compact structure artificially. MP2 is itself an approximation, so 99.9 percent of its correlation energy is not 99.9 percent of the true one. Finally, the pair natural orbitals were made from the full MP2 amplitudes. A calculation meant to save time has to construct them from cheaper estimates, which can add an error of its own.

**How to judge a truncation**

The percentage is a sound measure of how much has been discarded. It becomes misleading when it is taken for the error of a relative energy. That error depends on the size of the correlation energy and on how evenly the truncation acts on the two structures.

The direct check is to compute the relative energy itself at several thresholds and to compare its changes with the accuracy required. Two neighbouring thresholds are not enough, since the excess loss of octane changes irregularly. The octane pair shows that structures with different contacts between distant parts can recover different fractions at the same threshold. Where the fractions prove so nearly equal that the second term of the error is negligible, 99.9 percent may be ample. Most of the values used here can be found in the numerical output below.

Computed values

```
1 hartree = 627.509 kcal/mol
0.1 percent of 3 hartree: 1.883 kcal/mol
C-C and C-H bond lengths: 1.54 and 1.09 angstrom
octane extended: end-to-end C...C distance 8.85 angstrom
octane folded: end-to-end C...C distance 3.88 angstrom
octane folded: closest H...H distance 1.78 angstrom
butane E_c, exact integrals: -0.370133 hartree
butane E_c, localized pairs: -0.370067 hartree
butane E_c, solver without truncation: -0.370067 hartree
PNO occupation threshold: 3.62e-07
octane virtual orbitals: 75
butane extended: full E_c -0.370067 hartree
  truncated E_c -0.369832 hartree, mean PNOs per pair 14.1
  recovered 99.936 percent, loss 0.2353 millihartree
hexane extended: full E_c -0.552620 hartree
  truncated E_c -0.552141 hartree, mean PNOs per pair 12.2
  recovered 99.913 percent, loss 0.4793 millihartree
octane extended: full E_c -0.735231 hartree
  truncated E_c -0.734496 hartree, mean PNOs per pair 10.4
  recovered 99.900 percent, loss 0.7357 millihartree
octane folded: full E_c -0.742522 hartree
  truncated E_c -0.741736 hartree, mean PNOs per pair 12.0
  recovered 99.894 percent, loss 0.7854 millihartree
E_c per added CH2: -0.09131 hartree
ratio of successive loss increments: 1.051
extended-chain carbons for |E_c| = 3 hartree: 32.8
HF energy, folded - extended: 20.170 millihartree
full E_c, folded - extended: -7.290 millihartree
excess loss of folded: 0.0497 millihartree = 0.0312 kcal/mol
excess loss / loss of extended: 6.8 percent
excess loss / |E_c difference|: 0.68 percent
error if both recovered 99.9 percent: 0.0073 millihartree
Full amplitudes cut without solving again:
  excess loss, all pairs: 0.0503 millihartree
  excess loss, pairs over 2 carbons apart: 0.0361 millihartree
  recovered part of those pairs, folded: 98.41 percent
  target 99.00 percent: threshold 1.0e-05, loss extended 7.3509, folded 8.9906 millihartree
  target 99.90 percent: threshold 5.2e-07, loss extended 0.7349, folded 0.8614 millihartree
  target 99.99 percent: threshold 3.4e-08, loss extended 0.0735, folded 0.0964 millihartree
```
